# Injected Charge and Low-Frequency Capacitance in a Trap-Free Diode: a numerical check

```python
"""
Result under test: in a trap-free, drift-only, one-carrier diode with an ideal
injecting contact, the injected charge Q obeys dQ/dV = (3/2) C0, whereas the
low-frequency capacitance C = Im(Y)/omega is (3/4) C0.  C0 = eps/L.
Y: small-signal admittance per area, T: transit time, J: current density,
E: field, V: internal voltage (built-in voltage already subtracted).
The difference C - dQ/dV is the quadrature part of the conduction current at the
collector, divided by omega and by the voltage amplitude.
Scaled units for the ideal diode: length L, voltage V, time L^2/(mu V), C0 = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

# ---------- 1. nonlinear time-domain simulation, from a uniform field ----------
cells = 800
h = 1.0 / cells
dt = 0.5 * h
x_nodes = h * np.arange(1, cells + 1)
ramp = 0.02
settle_time, ramp_time = 8.0, 6.0
rates = np.array([[ramp], [-ramp]])          # one upward, one downward ramp
start_voltage = 1.0 - rates * ramp_time      # both ramps end at V = 1


def currents(field, rate):
    """Total current and local conduction current (charge density times velocity)."""
    half_square = 0.5 * field**2
    conduction = np.diff(half_square, axis=1, prepend=0.0) / h
    return rate + half_square[:, -1:], conduction


def advance(field, rate, duration):
    for _ in range(int(round(duration / dt))):
        total, cond = currents(field, rate)
        trial = field + dt * (total - cond)
        total, cond = currents(trial, rate)
        field = 0.5 * (field + trial + dt * (total - cond))
    return field


field = advance(start_voltage * np.ones((2, cells)), 0.0 * rates, settle_time)
J_steady, _ = currents(field, 0.0 * rates)
sim_J = float((J_steady / start_voltage**2)[0, 0])
sim_dQdV = float((field[1, -1] - field[0, -1])
                 / (start_voltage[1, 0] - start_voltage[0, 0]))
assert np.max(np.abs(field / start_voltage - 1.5 * np.sqrt(x_nodes))) < 0.01
assert abs(sim_J - 9 / 8) < 0.01
assert abs(sim_dQdV - 1.5) < 0.01

field = advance(field, rates, ramp_time)
total, cond = currents(field, rates)
sim_C = float((total[0, 0] - total[1, 0]) / (2 * ramp))
cond_profile = (cond[0] - cond[1]) / (2 * ramp)
sim_cond_collector = float(cond_profile[-1])
sim_cond_mean = float(np.mean(cond_profile))
# tolerances: first-order spatial scheme with 800 cells
assert abs(sim_C - 0.75) < 0.01
assert np.max(np.abs(cond_profile - (0.75 - 1.5 * np.sqrt(x_nodes)))) < 0.02
assert abs(sim_cond_mean + 0.25) < 0.01

# ---------- 2. closed impedance against direct solution in space ----------
T_scaled = 4.0 / 3.0


def admittance(theta):
    """Closed form; theta = omega*T; result in units C0 * mu V / L^2."""
    s = 1j * theta
    return 1 / (2 * T_scaled * (1 / (2 * s) - 1 / s**2 + (1 - np.exp(-s)) / s**3))


def admittance_direct(theta, points=20000):
    """March the linearized current equation from the injector for unit current."""
    step = 1.0 / points
    omega = theta / T_scaled
    steady_field = 1.5 * np.sqrt(step * np.arange(points + 1))
    response = np.zeros(points + 1, complex)
    flux = 0.0
    for i in range(1, points + 1):
        response[i] = (1 + flux / step) / (1j * omega + steady_field[i] / step)
        flux = steady_field[i] * response[i]
    return 1 / trapezoid(response, dx=step)


for theta in (0.1, 1.0, 3.0, 2 * np.pi, 20.0):
    closed, direct = admittance(theta), admittance_direct(theta)
    assert abs(closed - direct) < 3e-3 * abs(closed)
    assert abs(closed.imag - direct.imag) < 1e-2 * abs(closed.imag)

s = sp.symbols('s')
bracket = 1 / (2 * s) - 1 / s**2 + (1 - sp.exp(-s)) / s**3
bracket_low = sp.series(bracket, s, 0, 3).removeO()
Y_low = sp.expand(sp.series(1 / (2 * bracket_low), s, 0, 2).removeO())
G_factor, C_factor = Y_low.coeff(s, 0), Y_low.coeff(s, 1)
assert G_factor == 3 and C_factor == sp.Rational(3, 4)

# ---------- 3. example: hole-only organic diode, rough typical values ----------
q = const.e
eps_r, L, mu, V, temperature = 3.0, 200e-7, 1e-4, 4.0, 300.0   # cm, cm2/Vs, V, K
eps = eps_r * const.epsilon_0 / 100                           # F/cm
thermal_voltage = const.k * temperature / q
C0 = eps / L
J = 9 / 8 * eps * mu * V**2 / L**3
Q = 1.5 * C0 * V
T = 4 * L**2 / (3 * mu * V)
G = float(G_factor) * C0 / T
C_low = float(C_factor) * C0
assert abs(Q / (J * T) - 1) < 1e-12
J_of = lambda volt: 9 / 8 * eps * mu * volt**2 / L**3
assert abs((J_of(V + 1e-3) - J_of(V - 1e-3)) / 2e-3 / G - 1) < 1e-8
frequencies = [1e4, 1e5, 1e6, 1e7]
C_ratio = []
for f in frequencies:
    theta = 2 * np.pi * f * T
    C_ratio.append(admittance(theta).imag / (theta / T_scaled))
assert abs(C_ratio[0] - 0.75) < 0.01 and abs(C_ratio[-1] - 1) < 0.02

# ---------- 4. neglected: diffusion and finite contact densities ----------
# Scaled: length L, voltage kT/q, density eps*kT/(q^2 L^2), capacitance C0.
order = 160
k = np.arange(order + 1)
t = -np.cos(np.pi * k / order)
sign = np.where((k == 0) | (k == order), 2.0, 1.0) * (-1.0) ** k
D = np.outer(sign, 1 / sign) / (t[:, None] - t[None, :] + np.eye(order + 1))
D = 2 * (D - np.diag(D.sum(axis=1)))         # derivative on 0..1
moments = np.zeros(order + 1)
moments[::2] = 2.0 / (1.0 - k[::2].astype(float) ** 2)
weights = 0.5 * np.linalg.solve(np.polynomial.chebyshev.chebvander(t, order).T, moments)
D2 = D @ D
x_cheb = 0.5 * (1 + t)
density_unit = eps * thermal_voltage / (q * L**2)
p_inject, p_collect = 1e19, 1e16                            # cm^-3
n_inject, n_collect = p_inject / density_unit, p_collect / density_unit


def linear_system(E, omega=0.0):
    """Unknowns: field change at all nodes, then change of total current."""
    M = np.zeros((order + 2, order + 2), complex if omega else float)
    M[:-1, :-1] = np.diag(D @ E) + E[:, None] * D - D2
    if omega:
        M[:-1, :-1] += 1j * omega * np.eye(order + 1)
    M[:-1, -1] = -1.0
    M[0, :-1], M[order, :-1] = D[0], D[-1]
    M[0, -1] = M[order, -1] = 0.0
    M[-1, :-1] = weights
    return M


def newton(E, F, drop, n_left, n_right):
    for _ in range(30):
        residual = np.empty(order + 2)
        residual[:-1] = E * (D @ E) - D2 @ E - F
        residual[0] = D[0] @ E - n_left
        residual[order] = D[-1] @ E - n_right
        residual[-1] = weights @ E - drop
        change = np.linalg.solve(linear_system(E), -residual)
        E, F = E + change[:-1], F + change[-1]
        if np.max(np.abs(change[:-1])) < 1e-6:
            break
    assert np.max(np.abs(change[:-1])) < 1e-4
    return E, F


def small_signal(E):
    """Low-frequency C and dQ/dV, both in units of C0."""
    source = np.zeros(order + 2)
    source[-1] = 1.0
    static = np.linalg.solve(linear_system(E), source)
    slow = np.linalg.solve(linear_system(E, 1.0), source)
    return slow[-1].imag, static[order] - static[0]


K = brentq(lambda a: 2 * a**2 / np.cos(a / 2) ** 2 - n_inject, 1.0, np.pi - 1e-6)
E_dd, F_dd = 2 * K * np.tan(K * (x_cheb - 0.5)), 0.0         # equilibrium
u4, u16 = V / thermal_voltage, 4 * V / thermal_voltage
for u in np.linspace(0, u4, 41):
    E_dd, F_dd = newton(E_dd, F_dd, u, n_inject, n_inject)
C_ohmic, dQ_ohmic = small_signal(E_dd)
for n_right in np.geomspace(n_inject, n_collect, 15):
    E_dd, F_dd = newton(E_dd, F_dd, u4, n_inject, n_right)
C_dd4, dQ_dd4 = small_signal(E_dd)
J_dd4 = F_dd / (9 / 8 * u4**2)
for u in np.linspace(u4, u16, 61):
    E_dd, F_dd = newton(E_dd, F_dd, u, n_inject, n_collect)
C_dd16, dQ_dd16 = small_signal(E_dd)
J_dd16 = F_dd / (9 / 8 * u16**2)
# diffusion leaves finite corrections, so only nearness to the ideal is required
assert abs(C_dd16 - 0.75) < 0.1 and abs(dQ_dd16 - 1.5) < 0.15
assert abs(J_dd16 - 1) < abs(J_dd4 - 1)
assert C_dd4 < dQ_dd4 / 1.3
assert abs(C_ohmic - C_dd4) < 0.1 and abs(dQ_ohmic - dQ_dd4) > 0.3

# ---------- 5. neglected: mobility mu*exp(gamma*sqrt(E)) ----------
gamma = 1e-3                                                # (cm/V)^0.5, rough
grid = np.linspace(0, 1, 20001)                             # flight time / T


def velocity_shape(E_end, g):
    return grid * np.exp(g * np.sqrt(E_end * grid))


def end_field(volt, g):
    def excess(E_end):
        v = velocity_shape(E_end, g)
        return E_end * L * trapezoid(grid * v, grid) / trapezoid(v, grid) - volt
    return brentq(excess, 0.5 * volt / L, 3 * volt / L, xtol=1e-6)


def general_law(volt, g):
    v = velocity_shape(end_field(volt, g), g)
    path = cumulative_trapezoid(v, grid, initial=0)
    length = path[-1]
    path = path / length
    A = trapezoid(path, grid)
    B = trapezoid(cumulative_trapezoid(path, grid, initial=0), grid)
    return B / A**2, length / v[-1] / A


C_flat, dQ_flat = general_law(V, 0.0)
assert abs(C_flat - 0.75) < 1e-5 and abs(dQ_flat - 1.5) < 1e-5
C_pf, dQ_pf = general_law(V, gamma)
dQ_difference = L * (end_field(V + 0.01, gamma) - end_field(V - 0.01, gamma)) / 0.02
assert abs(dQ_pf - dQ_difference) < 1e-4
E_peak = 1.5 * V / L
mobility_gain = np.exp(gamma * np.sqrt(E_peak))

# ---------- 6. other neglected effects, rough device data ----------
area, R_series = 0.1, 20.0                                  # cm2, ohm
omega_low = 2 * np.pi * 1e3
Y_device = area * (G + 1j * omega_low * C_low)
C_apparent = (Y_device / (1 + R_series * Y_device)).imag / omega_low / (area * C0)
glass_thickness, glass_conductivity = 0.07, 0.01            # cm, W/(cm K)
heating = J * V * glass_thickness / glass_conductivity
breakdown_field, site_density = 2e6, 1e21                   # V/cm, cm^-3
mean_density = Q / (q * L)

print(f"Simulated J L^3/(eps mu V^2): {sim_J:.4f}")
print(f"Simulated dQ/dV: {sim_dQdV:.4f} C0")
print(f"Simulated slow-ramp capacitance: {sim_C:.4f} C0")
print(f"Simulated conduction part, collector: {sim_cond_collector:.4f} C0")
print(f"Simulated conduction part, mean: {sim_cond_mean:.4f} C0")
print(f"Symbolic low-frequency capacitance: {C_factor} C0")
print(f"Thickness: {L*1e7:.0f} nm; relative permittivity: {eps_r:.1f}")
print(f"Mobility: {mu:.1e} cm2/Vs; voltage: {V:.1f} V")
print(f"Temperature: {temperature:.0f} K; kT/q: {thermal_voltage*1e3:.2f} mV")
print(f"C0: {C0*1e9:.2f} nF/cm2")
print(f"dQ/dV: {1.5*C0*1e9:.2f} nF/cm2")
print(f"Low-frequency C: {C_low*1e9:.2f} nF/cm2")
print(f"Injected charge Q: {Q*1e9:.1f} nC/cm2")
print(f"Current density J: {J*1e3:.1f} mA/cm2")
print(f"Transit time T: {T*1e6:.3f} us")
print(f"Conductance G: {G*1e3:.1f} mS/cm2")
for f, ratio in zip(frequencies, C_ratio):
    print(f"C at {f/1e3:.0f} kHz: {ratio:.4f} C0 (omega T = {2*np.pi*f*T:.3f})")
print(f"Contact densities: {p_inject:.0e} and {p_collect:.0e} cm^-3")
print(f"With diffusion, 4 V: C = {C_dd4:.3f} C0, dQ/dV = {dQ_dd4:.3f} C0")
print(f"With diffusion, 4 V: J / ideal J = {J_dd4:.3f}")
print(f"With diffusion, 16 V: C = {C_dd16:.3f} C0, dQ/dV = {dQ_dd16:.3f} C0")
print(f"With diffusion, 16 V: J / ideal J = {J_dd16:.3f}")
print(f"Both contacts {p_inject:.0e} cm^-3, 4 V: C = {C_ohmic:.3f} C0")
print(f"Both contacts {p_inject:.0e} cm^-3, 4 V: dQ/dV = {dQ_ohmic:.3f} C0")
print(f"Field coefficient gamma (rough): {gamma:.1e} (cm/V)^0.5")
print(f"Mobility gain at ideal peak field: {mobility_gain:.2f}")
print(f"Field-dependent mobility: C = {C_pf:.3f} C0, dQ/dV = {dQ_pf:.3f} C0")
print(f"Area: {area:.1f} cm2; series resistance (rough): {R_series:.0f} ohm")
print(f"Apparent C with series resistance, 1 kHz: {C_apparent:.3f} C0")
print(f"Glass: {glass_thickness*10:.1f} mm, {glass_conductivity*100:.1f} W/(m K) (rough)")
print(f"Self-heating through glass: {heating:.2f} K")
print(f"Peak field: {E_peak/1e6:.2f} MV/cm")
print(f"Breakdown field (rough): {breakdown_field/1e6:.0f} MV/cm")
print(f"Peak field / breakdown field: {E_peak/breakdown_field:.2f}")
print(f"Mean injected density: {mean_density:.2e} cm^-3")
print(f"Site density (rough): {site_density:.0e} cm^-3")
print(f"Mean site filling: {mean_density/site_density:.1e}")
print("done: every assertion held")
```

It prints:

```
Simulated J L^3/(eps mu V^2): 1.1229
Simulated dQ/dV: 1.4986 C0
Simulated slow-ramp capacitance: 0.7509 C0
Simulated conduction part, collector: -0.7477 C0
Simulated conduction part, mean: -0.2491 C0
Symbolic low-frequency capacitance: 3/4 C0
Thickness: 200 nm; relative permittivity: 3.0
Mobility: 1.0e-04 cm2/Vs; voltage: 4.0 V
Temperature: 300 K; kT/q: 25.85 mV
C0: 13.28 nF/cm2
dQ/dV: 19.92 nF/cm2
Low-frequency C: 9.96 nF/cm2
Injected charge Q: 79.7 nC/cm2
Current density J: 59.8 mA/cm2
Transit time T: 1.333 us
Conductance G: 29.9 mS/cm2
C at 10 kHz: 0.7500 C0 (omega T = 0.084)
C at 100 kHz: 0.7522 C0 (omega T = 0.838)
C at 1000 kHz: 0.9949 C0 (omega T = 8.378)
C at 10000 kHz: 0.9999 C0 (omega T = 83.776)
Contact densities: 1e+19 and 1e+16 cm^-3
With diffusion, 4 V: C = 0.804 C0, dQ/dV = 1.471 C0
With diffusion, 4 V: J / ideal J = 1.319
With diffusion, 16 V: C = 0.772 C0, dQ/dV = 1.432 C0
With diffusion, 16 V: J / ideal J = 1.101
Both contacts 1e+19 cm^-3, 4 V: C = 0.807 C0
Both contacts 1e+19 cm^-3, 4 V: dQ/dV = 0.724 C0
Field coefficient gamma (rough): 1.0e-03 (cm/V)^0.5
Mobility gain at ideal peak field: 1.73
Field-dependent mobility: C = 0.765 C0, dQ/dV = 1.437 C0
Area: 0.1 cm2; series resistance (rough): 20 ohm
Apparent C with series resistance, 1 kHz: 0.668 C0
Glass: 0.7 mm, 1.0 W/(m K) (rough)
Self-heating through glass: 1.67 K
Peak field: 0.30 MV/cm
Breakdown field (rough): 2 MV/cm
Peak field / breakdown field: 0.15
Mean injected density: 2.49e+16 cm^-3
Site density (rough): 1e+21 cm^-3
Mean site filling: 2.5e-05
done: every assertion held
```
